# Infrared cutoff of a PtSi–silicon detector from its hole barrier: verification in Python

```python
"""Infrared cutoff of a PtSi / p-type silicon Schottky detector.

Result under test: holes excited in the metal by photons of energy h*nu cross
a barrier Phi only if h*nu >= Phi, so the cutoff is lambda_c = h*c/Phi.
In the classical escape-cone model the yield per absorbed photon near cutoff is
    Y = (h*nu - Phi)^2 / (8*K_b*h*nu),   K_b = K_F + Phi,
with K_F the kinetic energy of a free hole at the metal Fermi level.
All yields and Fowler intercepts below are classical. Quantum reflection, left
out here, is strongest just above the barrier top: it lowers the yield
severalfold near cutoff and shifts the Fowler intercept upward.
Also tested: thermal smearing, image-force lowering, tunnelling near the
barrier top, and the thermionic emission limit of the dark current.
Energies in eV, wavelengths in micrometres, barrier positions in nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

# Inputs: the barrier is given; the others are rough model values.
barrier = 0.22
fermi_kinetic = 5.0
temperature = 77.0
acceptors_cm3 = 3e14
band_bending = 5.0
rel_permittivity = 11.7
light_hole_mass = 0.16
richardson_mass = 0.27
breakdown_field = 0.3      # MV/cm, rough
silicon_gap = 1.17         # eV, rough, cold silicon

hc = sc.h * sc.c / sc.e * 1e6          # eV um
kT = sc.k * temperature / sc.e         # eV
barrier_kinetic = fermi_kinetic + barrier
cutoff = hc / barrier

# Conversion constant against the tabulated wavenumber-energy relation.
table = sc.physical_constants["inverse meter-electron volt relationship"][0]
assert abs(hc / (table * 1e6) - 1) < 1e-8

# Threshold by enumeration of electron transitions on a 1 meV ladder.
depth, height = np.meshgrid(np.arange(401), np.arange(401), indexing="ij")
photon_meV = depth + height
escapes = depth >= round(barrier * 1000)
threshold_joule = photon_meV[escapes].min() * 1e-3 * sc.e
longest_wave = sc.c / (threshold_joule / sc.h) * 1e6
assert abs(longest_wave - cutoff) < 1e-6

# Sensitivity of the cutoff to the barrier, by finite difference.
slope = -cutoff / barrier
step = 1e-5
slope_fd = (hc / (barrier + step) - hc / (barrier - step)) / (2 * step)
assert abs(slope_fd / slope - 1) < 1e-6


def yield_formula(photon):
    return (photon - barrier) ** 2 / (8 * barrier_kinetic * photon)


def escape_fraction(hole_depth):
    """Fraction of isotropic directions inside the escape cone."""
    ratio = barrier_kinetic / (fermi_kinetic + hole_depth)
    return 0.5 * (1 - np.sqrt(ratio))


def yield_cold(photon):
    total = quad(escape_fraction, barrier, photon, epsabs=0, epsrel=1e-8)[0]
    return total / photon


def yield_warm(photon):
    """Yield with filled initial and empty final electron states."""
    def weight(d):
        return expit(d / kT) * expit((photon - d) / kT)
    top = photon + 40 * kT
    escaped = quad(lambda d: weight(d) * escape_fraction(d), barrier, top,
                   epsabs=0, epsrel=1e-7, limit=200)[0]
    excited = quad(weight, -40 * kT, top, epsabs=0, epsrel=1e-7,
                   limit=200)[0]
    return escaped / excited


# Yield formula against random hole energies and directions.
rng = np.random.default_rng(7)
photon_test = hc / 4.0
hits, samples = 0, 0
for _ in range(8):
    n = 500_000
    direction = rng.normal(size=(n, 3))
    cosine = direction[:, 2] / np.sqrt((direction ** 2).sum(axis=1))
    hole = rng.uniform(barrier, photon_test, n)
    normal_energy = (fermi_kinetic + hole) * cosine ** 2
    hits += np.count_nonzero((cosine > 0) & (normal_energy >= barrier_kinetic))
    samples += n
yield_random = hits / samples * (photon_test - barrier) / photon_test
# About 9000 hits: one standard deviation is near 1 percent.
assert abs(yield_random / yield_formula(photon_test) - 1) < 0.05

# Fowler plot: straight-line fit of sqrt(Y*h*nu) for 3 to 5 um.
photons = np.linspace(hc / 5.0, hc / 3.0, 15)


def fowler_intercept(yield_function):
    ordinate = [np.sqrt(yield_function(p) * p) for p in photons]
    gradient, offset = np.polyfit(photons, ordinate, 1)
    return -offset / gradient


intercept_cold = fowler_intercept(yield_cold)
intercept_warm = fowler_intercept(yield_warm)
assert abs(intercept_cold - barrier) < 0.001
assert abs(intercept_warm - barrier) < 0.005
assert intercept_warm < intercept_cold

# Thermal tail at threshold and a few kT above it.
tail_formula = np.pi**2 * kT**2 / 12 / (4 * barrier_kinetic * barrier)
tail_numeric = yield_warm(barrier)
assert abs(tail_numeric / tail_formula - 1) < 0.01
photon5 = hc / 5.0
warm5_formula = ((photon5 - barrier)**2 / 2 + np.pi**2 * kT**2 / 6) \
    / (4 * barrier_kinetic * photon5)
warm5 = yield_warm(photon5)
assert abs(warm5 / warm5_formula - 1) < 0.015

# Image-force lowering against the maximum of the depletion profile.
eps = rel_permittivity * sc.epsilon_0
doping = acceptors_cm3 * 1e6
field = np.sqrt(2 * sc.e * doping * band_bending / eps)      # V/m
width_nm = 2 * band_bending / field * 1e9
lowering = np.sqrt(sc.e * field / (4 * np.pi * eps))         # V, = eV
force = field * 1e-9                                         # eV/nm
image = sc.e / (16 * np.pi * eps) * 1e9                      # eV nm
top_position = np.sqrt(image / force)


def profile(x):
    """Hole energy relative to the barrier without image force."""
    return -force * x + force * x**2 / (2 * width_nm) - image / x


best = minimize_scalar(lambda x: -profile(x), bounds=(0.5, 50),
                       method="bounded", options={"xatol": 1e-8})
top_energy = profile(best.x)
assert abs(-top_energy / lowering - 1) < 0.005
assert abs(best.x / top_position - 1) < 0.01
cutoff_lowered = hc / (barrier - lowering)

# Tunnelling: depth below the top where the WKB exponent equals one.
mass = light_hole_mass * sc.m_e
hbar2_over_m = sc.hbar**2 / mass / sc.e * 1e18               # eV nm^2


def wkb_exponent(delta):
    energy = top_energy - delta
    left = brentq(lambda x: profile(x) - energy, 0.2, best.x)
    right = brentq(lambda x: profile(x) - energy, best.x, 100)
    kappa = lambda x: np.sqrt(2 * max(profile(x) - energy, 0) / hbar2_over_m)
    return 2 * quad(kappa, left, right, limit=200)[0]


tunnel_numeric = brentq(lambda d: wkb_exponent(d) - 1, 1e-4, 0.02)
curvature = 2 * force / top_position
tunnel_formula = np.sqrt(hbar2_over_m * curvature) / (2 * np.pi)
# The real top is not an exact parabola, hence the 10 percent.
assert abs(tunnel_numeric / tunnel_formula - 1) < 0.10

# Thermionic emission limit against a momentum integral with Fermi occupation.
# At 300 K the undepleted silicon keeps the diode's current below this limit.
m_rich = richardson_mass * sc.m_e
richardson = 4 * np.pi * sc.e * m_rich * sc.k**2 / sc.h**3 * 1e-4


def dark_formula(temp):
    return richardson * temp**2 * np.exp(-barrier * sc.e / (sc.k * temp))


def dark_integral(temp):
    p_thermal = np.sqrt(2 * m_rich * sc.k * temp)
    reduced = barrier * sc.e / (sc.k * temp)
    flux = quad(lambda u: u**3 * expit(-reduced - u**2), 0, 8,
                epsabs=0, epsrel=1e-8)[0]
    return 2 * np.pi * sc.e / sc.h**3 * p_thermal**4 / m_rich * flux * 1e-4


for temp in (temperature, 300.0):
    assert abs(dark_integral(temp) / dark_formula(temp) - 1) < 1e-3

print(f"Barrier Phi: {barrier:.2f} eV")
print(f"Product h*c: {hc:.5f} eV um")
print(f"Cutoff wavelength: {cutoff:.3f} um")
print(f"Photon energy at 5.6 um: {hc / 5.6:.4f} eV")
print(f"Cutoff for Phi = 0.215 eV: {hc / 0.215:.2f} um")
print(f"Cutoff for Phi = 0.225 eV: {hc / 0.225:.2f} um")
print(f"Cutoff change per +10 meV (linear): {slope * 0.01:.3f} um")
print(f"Silicon gap (rough): {silicon_gap:.2f} eV")
print(f"Wavelength of silicon gap: {hc / silicon_gap:.2f} um")
print(f"Fermi kinetic energy K_F (rough): {fermi_kinetic:.1f} eV")
print(f"K_b = K_F + Phi: {barrier_kinetic:.2f} eV")
for wave in (3.0, 4.0, 5.0, 5.5):
    p = hc / wave
    print(f"At {wave:.1f} um: photon {p:.4f} eV, cold yield formula "
          f"{yield_formula(p):.2e}, relative to 3 um "
          f"{yield_formula(p) / yield_formula(hc / 3):.4f}")
print(f"Random-direction yield at 4 um: {yield_random:.2e}")
print(f"Fowler intercept, cold: {intercept_cold:.4f} eV")
print(f"Fowler intercept, 77 K: {intercept_warm:.4f} eV")
print(f"Cutoff from 77 K intercept: {hc / intercept_warm:.2f} um")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {kT * 1000:.2f} meV")
print(f"Yield at cutoff, 77 K, numerical: {tail_numeric:.2e}")
print(f"Yield at cutoff, 77 K, formula: {tail_formula:.2e}")
print(f"Yield at 5 um, 77 K, numerical: {warm5:.2e}")
print(f"Ratio of 77 K to cold yield at 5 um: {warm5 / yield_cold(photon5):.3f}")
print(f"Acceptor density (rough): {acceptors_cm3:.1e} cm^-3")
print(f"Total band bending: {band_bending:.1f} V")
print(f"Relative permittivity: {rel_permittivity:.1f}")
print(f"Depletion width: {width_nm / 1000:.2f} um")
print(f"Interface field: {field * 1e-8:.4f} MV/cm")
print(f"Field / rough breakdown field of {breakdown_field} MV/cm: "
      f"{field * 1e-8 / breakdown_field:.3f}")
print(f"Image-force lowering, formula: {lowering * 1000:.2f} meV")
print(f"Image-force lowering, numerical: {-top_energy * 1000:.2f} meV")
print(f"Distance of barrier top from metal: {top_position:.2f} nm")
print(f"Cutoff if 0.22 eV is before lowering: {cutoff_lowered:.2f} um")
print(f"Light-hole mass (rough): {light_hole_mass:.2f} electron masses")
print(f"Tunnelling depth, formula: {tunnel_formula * 1000:.2f} meV")
print(f"Tunnelling depth, numerical WKB: {tunnel_numeric * 1000:.2f} meV")
print(f"Wavelength at Phi minus tunnelling depth: "
      f"{hc / (barrier - tunnel_numeric):.2f} um")
print(f"Richardson mass (rough): {richardson_mass:.2f} electron masses")
print(f"Richardson constant: {richardson:.1f} A/(cm^2 K^2)")
print(f"Thermionic emission limit at 77 K: {dark_formula(temperature):.2e} A/cm^2")
print(f"Thermionic emission limit at 300 K: {dark_formula(300.0):.2e} A/cm^2")
print("ALL CHECKS PASSED")
```

Output:

```
Barrier Phi: 0.22 eV
Product h*c: 1.23984 eV um
Cutoff wavelength: 5.636 um
Photon energy at 5.6 um: 0.2214 eV
Cutoff for Phi = 0.215 eV: 5.77 um
Cutoff for Phi = 0.225 eV: 5.51 um
Cutoff change per +10 meV (linear): -0.256 um
Silicon gap (rough): 1.17 eV
Wavelength of silicon gap: 1.06 um
Fermi kinetic energy K_F (rough): 5.0 eV
K_b = K_F + Phi: 5.22 eV
At 3.0 um: photon 0.4133 eV, cold yield formula 2.16e-03, relative to 3 um 1.0000
At 4.0 um: photon 0.3100 eV, cold yield formula 6.25e-04, relative to 3 um 0.2888
At 5.0 um: photon 0.2480 eV, cold yield formula 7.55e-05, relative to 3 um 0.0349
At 5.5 um: photon 0.2254 eV, cold yield formula 3.13e-06, relative to 3 um 0.0014
Random-direction yield at 4 um: 6.27e-04
Fowler intercept, cold: 0.2195 eV
Fowler intercept, 77 K: 0.2175 eV
Cutoff from 77 K intercept: 5.70 um
Temperature: 77 K
Thermal energy kT: 6.64 meV
Yield at cutoff, 77 K, numerical: 7.87e-06
Yield at cutoff, 77 K, formula: 7.88e-06
Yield at 5 um, 77 K, numerical: 8.91e-05
Ratio of 77 K to cold yield at 5 um: 1.183
Acceptor density (rough): 3.0e+14 cm^-3
Total band bending: 5.0 V
Relative permittivity: 11.7
Depletion width: 4.64 um
Interface field: 0.0215 MV/cm
Field / rough breakdown field of 0.3 MV/cm: 0.072
Image-force lowering, formula: 16.28 meV
Image-force lowering, numerical: 16.28 meV
Distance of barrier top from metal: 3.78 nm
Cutoff if 0.22 eV is before lowering: 6.09 um
Light-hole mass (rough): 0.16 electron masses
Tunnelling depth, formula: 3.71 meV
Tunnelling depth, numerical WKB: 3.56 meV
Wavelength at Phi minus tunnelling depth: 5.73 um
Richardson mass (rough): 0.27 electron masses
Richardson constant: 32.4 A/(cm^2 K^2)
Thermionic emission limit at 77 K: 7.67e-10 A/cm^2
Thermionic emission limit at 300 K: 5.88e+02 A/cm^2
ALL CHECKS PASSED
```
